# How the viscosity of silane responds to a change in the process

Pure SiH$_4$ flows through a polysilicon deposition tube at 900 K and 40 Pa. One condition or parameter is then changed while the others stay fixed:

1. The pressure rises to 80 Pa.
2. The temperature rises to 950 K.
3. SiD$_4$ replaces SiH$_4$.
4. The molecular diameter in the model is multiplied by 1.02.
5. The depth of the attractive well in the model is multiplied by 1.1.

**Question.** In which direction does the viscosity $\mu$ move in each case, and by how much?

The answers follow from the first-order Chapman–Enskog viscosity

$$\mu=\frac{5}{16}\,\frac{\sqrt{\pi m k_BT}}{\pi\sigma^2\,\Omega_{22}(T^*)},\qquad T^*=\frac{k_BT}{\varepsilon}.$$

Here $m$ is the molecular mass, $\sigma$ the collision diameter, $\varepsilon$ the well depth, and $\Omega_{22}$ the reduced collision integral, which equals 1 for hard spheres.

## Premises and model

The gas is pure, dilute and classical. Molecules collide elastically in pairs through a spherical potential, and the mean free path is short compared with the tube diameter $D$. Decomposition products are excluded.

The potential is a square well. It is infinitely repulsive for $r<\sigma$, equals $-\varepsilon$ for $\sigma<r<\lambda\sigma$, and vanishes beyond. Its parameters are assumed: $\sigma=$ 3.8 Å, $\varepsilon/k_B=$ 200 K and $\lambda=$ 1.6. The numerical results therefore belong to this model of silane.

For a tube with $D=$ 0.2 m, the hard-sphere mean free path $\ell=k_BT/(\sqrt2\,\pi\sigma^2p)$ gives $\ell/D=$ 0.0024 at the lower pressure. With $n=p/(k_BT)$ for the number density, $n\sigma^3=$ 3.5 × 10⁻⁷ at the higher pressure. Both ratios are below 1/100.

## Where the formula comes from

Let the gas move along $x$ with a velocity $u_x(y)$, at uniform density and temperature. With $\mathbf c$ the molecular velocity relative to the flow and $f$ the velocity distribution, the shear stress is the momentum flux

$$P_{xy}=m\int c_xc_y f\,d^3c=-\mu\,\frac{du_x}{dy}.$$

The velocity gradient feeds this stress, and collisions destroy it at a rate $\nu$. To first order in the gradient, the $c_xc_y$ moment of the Boltzmann equation in steady flow is

$$p\,\frac{du_x}{dy}=-\nu P_{xy},\qquad\text{hence}\qquad \mu=\frac{p}{\nu}.$$

To find $\nu$, write the distribution as a Maxwellian $f_0$ with a shear correction:

$$f=f_0\,(1+a\,c_xc_y),\qquad a=\frac{mP_{xy}}{p\,k_BT}.$$

In general the factor $a$ is a series of Sonine polynomials in $c^2$. The first order keeps the constant term.

In a collision the relative velocity $\mathbf g$ turns through the angle $\chi$, while the centre-of-mass velocity stays the same. The sum of $c_xc_y$ over the two molecules therefore changes by half the change of $g_xg_y$. Averaged over the azimuth of the collision, this change is

$$\frac12\,g_xg_y\left[\frac{3\cos^2\chi-1}{2}-1\right]=-\frac34\,g_xg_y\sin^2\chi .$$

The correction to the product of the two distributions contains $a\,g_xg_y/2$. Its centre-of-mass part averages to zero against $g_xg_y$. A further factor 1/2 prevents each pair from being counted twice, and the average of $g_x^2g_y^2$ over directions is $g^4/15$. Together these give

$$\nu=\frac{n\,m^2}{80\,(k_BT)^2}\left\langle g^5Q_2(g)\right\rangle,\qquad Q_2=2\pi\int_0^\infty\sin^2\chi\;b\,db,$$

where $b$ is the impact parameter and the brackets denote the Maxwellian average over relative speeds. The reduced mass is $m/2$, so the scaled speed $\gamma$ is defined by $\gamma^2=mg^2/(4k_BT)$. The average then becomes

$$\nu=\frac85\,n\sqrt{\frac{k_BT}{\pi m}}\int_0^\infty e^{-\gamma^2}\gamma^7Q_2\,d\gamma .$$

Hard spheres have $Q_2=2\pi\sigma^2/3$, and their integral is $2\pi\sigma^2$. Dividing the integral by this value defines $\Omega_{22}$:

$$\Omega_{22}=\frac{1}{2\pi\sigma^2}\int_0^\infty e^{-\gamma^2}\gamma^7Q_2\,d\gamma .$$

Inserting $\nu$ and $p=nk_BT$ into $\mu=p/\nu$ gives the viscosity formula stated at the start.

## The collision integral of the square well

Let $x=b/\sigma$, and let $E=k_BT\gamma^2$ be the relative kinetic energy before the collision. Inside the well the relative speed is larger by the factor

$$w=\sqrt{1+\frac{\varepsilon}{E}}=\sqrt{1+\frac{1}{T^*\gamma^2}} .$$

Conservation of angular momentum reduces the impact parameter inside the well to $b/w$. A pair with $x<\lambda$ and $x<w$ hits the core. A pair with $w<x<\lambda$ is deflected by the well alone. Integrating the orbit gives, for both cases with $x<\lambda$,

$$\chi=\pi-2\left[\arcsin\frac{x}{\lambda}+\arcsin\min\!\left(1,\frac{x}{w}\right)-\arcsin\frac{x}{w\lambda}\right].$$

The cross-section relative to that of a hard sphere of diameter $\sigma$ is

$$q=3\int_0^{\lambda}x\sin^2\chi\;dx,\qquad \Omega_{22}=\frac13\int_0^\infty e^{-\gamma^2}\gamma^7q\,d\gamma .$$

Two limits show what $q$ does:

- For fast pairs $w\to1$ and $q\to1$. The core alone scatters.
- For slow pairs $w\to\infty$ and $q\to\lambda^2$. The pair scatters like hard spheres of diameter $\lambda\sigma$.

Between these limits, $q$ is 1.87 at $E/\varepsilon=2$, 1.20 at $E/\varepsilon=8$ and 1.04 at $E/\varepsilon=32$. Faster pairs in this sequence present a smaller target.

At 900 K the reduced temperature is $T^*=$ 4.50, and numerical integration gives $\Omega_{22}=$ 1.111. With the mass of SiH$_4$, 32.117 amu, the reference viscosity is

$\mu=$ 2.83 × 10⁻⁵ Pa s.

## The temperature slope of the collision integral

Define the sensitivity of the collision integral as

$$\theta=-\frac{d\ln\Omega_{22}}{d\ln T^*}.$$

Changing the variable to $y=T^*\gamma^2=E/\varepsilon$ moves the temperature out of $q$:

$$\Omega_{22}=\frac{1}{6T^{*4}}\int_0^\infty e^{-y/T^*}y^3q(y)\,dy .$$

Differentiation with respect to $\ln T^*$, followed by a return to $\gamma$, gives

$$\theta=4-\langle\gamma^2\rangle_q,\qquad
\langle\gamma^2\rangle_q=\frac{\int_0^\infty e^{-\gamma^2}\gamma^9q\,d\gamma}{\int_0^\infty e^{-\gamma^2}\gamma^7q\,d\gamma}.$$

For constant $q$ the average is 4 and $\theta=0$. A $q$ that falls with energy gives slow pairs more weight, which lowers the average and makes $\theta$ positive. The integrals at 900 K confirm this sign: $\theta=$ 0.119.

For small changes, the viscosity formula now gives

$$\frac{d\mu}{\mu}=\frac12\frac{dm}{m}+\left(\frac12+\theta\right)\frac{dT}{T}-2\,\frac{d\sigma}{\sigma}-\theta\,\frac{d\varepsilon}{\varepsilon}.$$

Pressure does not appear. The coefficients of $T$ and $\varepsilon$ add up to 1/2. The reason is that scaling $T$ and $\varepsilon$ by the same factor leaves $T^*$ unchanged, so that $\mu$ grows as the square root of the factor.

## Change 1: higher pressure

**Reasoning.** Doubling the pressure at fixed temperature doubles the number of molecules that carry momentum. It also doubles the collision rate of each molecule, so momentum is carried half as far between collisions. The two effects cancel, and $\mu$ should stay the same.

**Calculation.** In $\mu=p/\nu$, both $p=nk_BT$ and $\nu$ are proportional to $n$. Going from 40 Pa to 80 Pa multiplies both by 2. The change in $\mu$ is zero under the stated premises.

## Change 2: higher temperature

**Reasoning.** Hotter molecules move faster. With a fixed target size, $\mu$ would grow as $\sqrt T$. In addition, the well deflects fast pairs less, so the effective target shrinks. Both effects raise $\mu$, and the rise must exceed the square-root estimate.

**Calculation.** From 900 K to 950 K, the square root alone gives a rise of 2.74 %. The collision integral falls from 1.111 to 1.104. The complete ratio is

$$\frac{\mu_2}{\mu}=\sqrt{\frac{T_2}{T}}\;\frac{\Omega_{22}(T^*)}{\Omega_{22}(T_2^*)},$$

which gives a rise of 3.38 %. The local power law $\mu\propto T^{1/2+\theta}$, with the exponent 0.619 taken at 900 K, predicts 3.40 %.

## Change 3: SiD$_4$ in place of SiH$_4$

**Reasoning.** Assume that both molecules have the same interaction potential. At equal temperature the heavier molecule is slower by the factor $1/\sqrt m$, but its momentum at that speed is larger by $\sqrt m$. The collision rate falls with the speed as $1/\sqrt m$. Since $\mu=p/\nu$ and $p$ is fixed, the viscosity should rise as $\sqrt m$.

**Calculation.** The mass rises from 32.117 amu to 36.141 amu. At equal $T$ and $\varepsilon$ the collision integral is unchanged, so

$$\frac{\mu_{\rm D}}{\mu_{\rm H}}=\sqrt{\frac{m_{\rm D}}{m_{\rm H}}} .$$

The viscosity rises by 6.08 %.

## Change 4: a larger molecular diameter

**Reasoning.** A larger molecule collides more often, which shortens the distance over which momentum is carried. The viscosity should fall. With $\lambda$ and $\varepsilon$ fixed, every length in the potential scales with $\sigma$, so all cross-sections scale with $\sigma^2$.

**Calculation.** Multiplying $\sigma$ by 1.02 divides $\mu$ by the square of that factor. The viscosity falls by 3.88 %.

This response can be compared with Change 2. To cancel the rise caused by heating to 950 K, the diameter would have to grow by the factor $\sqrt{\mu_2/\mu}$, which is an increase of 1.68 %.

## Change 5: a deeper attractive well

**Reasoning.** A deeper well deflects passing pairs more strongly. In the collision integral it acts like a lower temperature, because $T^*=k_BT/\varepsilon$ falls. The thermal speed of the molecules outside the well stays the same, so the factor $\sqrt T$ does not change. The viscosity should fall, with the small exponent $\theta$ instead of $1/2+\theta$.

**Calculation.** Multiplying $\varepsilon$ by 1.1 lowers $T^*$ from 4.50 to 4.09 and raises $\Omega_{22}$ to 1.124. The viscosity falls by 1.18 %. The local power law $\mu\propto\varepsilon^{-\theta}$ predicts a fall of 1.13 %.

## What the pressure gradient does

A change in $\mu$ alone does not settle how the tube responds. Take a long, straight, empty tube section with isothermal, laminar, fully developed flow and no slip at the wall. Let $\dot N$ molecules per second pass through it. The local volume flow is $\dot Nk_BT/p$, and the Hagen–Poiseuille law gives

$$\left|\frac{dp}{dz}\right|=\frac{128\,\mu\,\dot N k_BT}{\pi D^4p}.$$

Now keep $\dot N$ and $D$ fixed:

- **Pressure.** The viscosity is unchanged, but the denser gas flows more slowly. The gradient is multiplied by $p/p_2$, which is 0.500.
- **Temperature.** Both $\mu$ and the volume flow rise. The gradient grows by 9.13 %, with the local exponent $3/2+\theta$.
- **Isotope.** The volume flow is the same for equal molecular flow, so the gradient changes by the same factor as $\mu$.
- **Diameter and well depth.** The ideal-gas volume flow does not contain them, so the gradient again follows $\mu$.

## Summary of the responses

| Single change | Change in $\mu$ (%) | Change in pressure gradient (%) |
|---|---:|---:|
| Pressure to 80 Pa | 0 | −50 |
| Temperature to 950 K | 3.38 | 9.13 |
| SiD$_4$ for SiH$_4$ | 6.08 | 6.08 |
| $\sigma$ times 1.02 | −3.88 | −3.88 |
| $\varepsilon$ times 1.1 | −1.18 | −1.18 |

If the first three changes are made together, their factors multiply: the mass enters through $\sqrt m$, the temperature through $\sqrt T/\Omega_{22}$, and the pressure not at all. SiD$_4$ at 950 K and 80 Pa therefore has a viscosity 9.67 % above that of SiH$_4$ at 900 K and 40 Pa.